# Electrode potential shift from one electron in a periodic Pt(111) cell: a program that tests the result

```python
# Result under test: one electron moved across the double layer of an n x n fcc(111)
# cell shifts the electrode potential by |dU| = e/(C A), A = n^2 (sqrt3/2) a^2.
# a: nearest-neighbour distance; L = n a; C: capacitance per area; sigma = e/A;
# d: ion height or gap width; eps_*: relative permittivities; lam_M, lam_D: metal and
# Debye screening lengths. Lengths in angstrom, potentials in V, C in F/m^2 internally.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_ivp, quad

e, eps0, ANG = sc.e, sc.epsilon_0, sc.angstrom
UF = sc.micro / sc.centi**2            # 1 microfarad/cm^2 in F/m^2
KE = e / (4 * np.pi * eps0 * ANG)      # V angstrom
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
a, C, d = 2.8, 20 * UF, 3.0
def show(label, value, unit=''):
    print(f'{label} = {value:.5g} {unit}'.rstrip())
def close(x, y, tol):
    assert abs(x - y) <= tol * abs(y), (x, y)
def area(n, nn=a):
    return n * n * np.sqrt(3) / 2 * nn**2
def shift(n, cap=C, nn=a):
    return e / (cap * area(n, nn) * ANG**2)

# geometry from enumerated fcc points in the plane x+y+z=0
i, j = np.meshgrid(np.arange(-130, 131), np.arange(-130, 131))
pts = np.stack([i.ravel(), j.ravel(), (-i - j).ravel()], 1) * (np.sqrt(2) * a / 2)
dist = np.linalg.norm(pts, axis=1)
near = pts[np.abs(dist - dist[dist > 0].min()) < 1e-9]
assert len(near) == 6
cross = max(np.linalg.norm(np.cross(3 * near[0], 3 * v)) for v in near)
close(cross, area(3), 1e-12)
R = 100.3 * a
close(np.pi * R**2 / np.sum(dist < R), area(1), 5e-3)   # boundary noise of point counting

# real-space sums: ion lattice at height h over a perfect conductor, with images
def ion_image_sum(L, h, z, xy=(0.0, 0.0), skip_origin=False):
    sizes, vals = np.array([60, 90, 130, 200]), []
    for M in sizes:
        p, q = np.meshgrid(np.arange(-M, M + 1), np.arange(-M, M + 1))
        rho2 = (L * (p + q / 2) - xy[0])**2 + (L * q * np.sqrt(3) / 2 - xy[1])**2
        if skip_origin:
            rho2 = rho2[(p != 0) | (q != 0)]
        r1, r2 = np.sqrt(rho2 + (z - h)**2), np.sqrt(rho2 + (z + h)**2)
        vals.append(np.sum(4 * z * h / (r1 * r2 * (r1 + r2))))   # 1/r1 - 1/r2
    t = 60.5 / (sizes + 0.5)           # patch-edge error is odd in inverse size
    return np.linalg.solve(np.stack([t**0, t, t**3, t**5], 1), np.array(vals))[0]

eps_r = C * d * ANG / eps0
ns = [1, 2, 3, 4, 6, 10]
far = [KE / eps_r * ion_image_sum(n * a, d, d + 3 * n * a) for n in ns]
for n, v in zip(ns, far):
    assert v > 0                        # solution above metal: U becomes more negative
    close(v, shift(n), 1e-6)
slope = np.polyfit(np.log([area(n) for n in ns]), np.log(far), 1)[0]
close(slope, -1.0, 1e-6)
assert 1.25 < far[2] < 1.35
L3 = 3 * a
partial = KE / eps_r * ion_image_sum(L3, 1.0, d + 3 * L3, xy=(1.3, 0.7))
close(partial, shift(3) / 3, 1e-6)
hollow = (L3 / 2, L3 / (2 * np.sqrt(3)))
ripple = [KE / eps_r * (ion_image_sum(L3, d, z) - ion_image_sum(L3, d, z, hollow))
          for z in (11.0, 13.0)]
rate, Gmin = np.log(ripple[0] / ripple[1]) / 2, 4 * np.pi / (np.sqrt(3) * L3)
close(rate, Gmin, 2e-3)                 # higher reciprocal shells remain at this level

sigma3 = e / (area(3) * ANG**2)
show('input a (rough, Pt)', a, 'angstrom'); show('input C', C / UF, 'uF/cm^2')
show('area per atom', area(1), 'angstrom^2'); show('area 3x3', area(3), 'angstrom^2')
show('sigma 3x3', sigma3 / UF, 'uC/cm^2'); show('cell capacitance C A', C * area(3) * ANG**2, 'F')
show('|dU| 3x3 formula', shift(3), 'V'); show('|dU| 3x3 formula', shift(3) / HARTREE_EV, 'hartree/e')
for nn in (2.75, 2.85):
    show(f'|dU| 3x3 with a = {nn} angstrom', shift(3, nn=nn), 'V')
show('Helmholtz d', d, 'angstrom'); show('Helmholtz eps_r', eps_r)
show('d/eps_r = eps0/C', eps0 / C / ANG, 'angstrom')
for n, v in zip(ns, far):
    show(f'|dU| {n}x{n} lattice sum', v, 'V')
show('fitted exponent in area', slope)
show('|dU| 3x3, ion at 1 angstrom', partial, 'V')
show('G_min 3x3', Gmin, '1/angstrom'); show('ripple decay rate', rate, '1/angstrom')
show('ripple top-hollow at z = 11 angstrom', ripple[0], 'V')
n_min = next(n for n in range(1, 99) if shift(n) < 0.1)
show('smallest n with |dU| < 0.1 V', n_min); show('|dU| at that n', shift(n_min), 'V')
show('electrons per 3x3 cell for 0.1 V', 0.1 / shift(3))
show('|dU| 3x3, two equal faces', shift(3, 2 * C), 'V')

# layered model, finite volumes; layer = (width, eps, screening k2, reference potential, is metal)
lam_M, eps_H, eps_w, T = 0.1, 10.0, 80.0, 300.0
kT = sc.k * T / e
def debye(molar):
    return np.sqrt(eps_w * eps0 * sc.k * T / (2 * molar * 1e3 * sc.N_A * e**2)) / ANG
def series(gap, lam_D):
    return eps0 / ANG / (lam_M + gap / eps_H + lam_D / eps_w)
def solve_layers(layers, h=0.002):
    counts = [int(round(l[0] / h)) for l in layers]
    eps, k2, ref, met = (np.repeat([l[m] for l in layers], counts) for m in (1, 2, 3, 4))
    face = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1]) / h**2
    main = k2 + np.append(face, 0) + np.append(0, face)      # zero field at both ends
    phi = spsolve(diags([-face, main, -face], [-1, 0, 1], format='csc'), k2 * ref)
    charge = eps0 / ANG * h * np.sum((k2 * (ref - phi))[met > 0])
    energy = eps0 / ANG * h / 2 * (np.sum(face * np.diff(phi)**2) + np.sum(k2 * (ref - phi)**2))
    return charge, energy               # per area, at U = 1 V
lD = debye(1.0)
metal, liquid = (3.0, 1.0, lam_M**-2, 1.0, 1.0), (40.0, eps_w, eps_w / lD**2, 0.0, 0.0)
gap = lambda w: (w, eps_H, 0.0, 0.0, 0.0)
C_one, W_one = solve_layers([metal, gap(d), liquid])
C_two, _ = solve_layers([liquid, gap(d), metal, gap(d), liquid])
C_mix, _ = solve_layers([liquid, gap(1.5), metal, gap(d), liquid])
close(C_one, series(d, lD), 1e-4)       # grid error of order (h/lam_M)^2
close(C_two, 2 * series(d, lD), 1e-4)
close(C_mix, series(d, lD) + series(1.5, lD), 1e-4)
W_cell = W_one * (sigma3 / C_one)**2 * area(3) * ANG**2 / e
close(W_cell, shift(3, series(d, lD)) / 2, 1e-4)
print(f'layer inputs: lam_M {lam_M} angstrom, eps_H {eps_H}, eps_w {eps_w}, T {T} K')
show('kT/e', kT, 'V')
show('1 mol/L one face C, grid', C_one / UF, 'uF/cm^2')
show('1 mol/L two faces C, grid', C_two / UF, 'uF/cm^2')
show('1 mol/L two faces |dU| 3x3', sigma3 / C_two, 'V')
show('1 mol/L field energy 3x3, grid', W_cell, 'eV')

# nonlinear diffuse layer: integrate u'' = sinh u inward from the bulk tail
def diffuse_drop(sig, lam_D):
    s = sig * lam_D * ANG / (eps0 * eps_w * kT)
    hit = lambda t, y: y[1] - s
    hit.terminal = True
    sol = solve_ivp(lambda t, y: [y[1], np.sinh(y[0])], [0, 40], [1e-8, 1e-8],
                    method='DOP853', rtol=1e-11, atol=1e-20, events=hit)
    return kT * sol.y_events[0][0][0], s
inner = (lam_M + d / eps_H) * ANG / eps0
show('inner-layer drop 3x3', sigma3 * inner, 'V')
for molar in (1.0, 0.01):
    lam = debye(molar)
    drop, s = diffuse_drop(sigma3, lam)
    close(drop, 2 * kT * np.arcsinh(s / 2), 1e-6)
    inv_C = lambda x: inner + lam * ANG / (eps0 * eps_w * np.cosh(np.arcsinh(s * x / 2)))
    total = sigma3 * inner + drop
    close(total, sigma3 * quad(inv_C, 0, 1, epsabs=0, epsrel=1e-10)[0], 1e-6)
    linear = shift(3, series(d, lam))
    assert total < 0.99 * linear
    big = sigma3 * 9 / 300**2
    close(big * inner + diffuse_drop(big, lam)[0], shift(300, series(d, lam)), 1e-5)
    tag = f'{molar} mol/L'
    show(tag + ' lam_D', lam, 'angstrom'); show(tag + ' C at zero charge', series(d, lam) / UF, 'uF/cm^2')
    show(tag + ' reduced field 3x3', s); show(tag + ' diffuse drop 3x3', drop, 'V')
    show(tag + ' |dU| 3x3 linear', linear, 'V'); show(tag + ' |dU| 3x3 nonlinear', total, 'V')

# energy of a discrete ion with its periodic copies, Helmholtz model
def epstein(s):                          # sum of (L/r)^(2s) over the triangular lattice
    return float(6 * mp.zeta(s) * 3**(-mp.mpf(s))
                 * (mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3)))
def lateral(n):
    return KE / (2 * eps_r) * ion_image_sum(n * a, d, d, skip_origin=True)
S3, S5, L40 = epstein(1.5), epstein(2.5), 40 * a
close(lateral(40), KE / eps_r * (d**2 * S3 / L40**3 - 3 * d**4 * S5 / L40**5), 1e-4)
exponent = np.log(lateral(60) / lateral(40)) / np.log(area(60) / area(40))
close(exponent, -1.5, 2e-3)              # relative correction of order (d/L)^2
p, q = np.meshgrid(np.arange(-8, 9), np.arange(-8, 9))
G = Gmin * np.sqrt(p * p + p * q + q * q); G = G[G > 0]
recip = (epstein(0.5) / L3 + 1 / (2 * d) + 4 * np.pi * d / area(3)
         - 2 * np.pi / area(3) * np.sum(np.exp(-2 * d * G) / G))
close(lateral(3), KE / (2 * eps_r) * recip, 1e-6)
show('smooth charging energy 3x3', shift(3) / 2, 'eV'); show('E_lat 3x3', lateral(3), 'eV')
show('smooth charging energy 10x10', shift(10) / 2, 'eV'); show('E_lat 10x10', lateral(10), 'eV')
show('S3', S3); show('E_lat exponent in area, n 40 to 60', exponent)
print('tests ok')
```

Output:

```
input a (rough, Pt) = 2.8 angstrom
input C = 20 uF/cm^2
area per atom = 6.7896 angstrom^2
area 3x3 = 61.107 angstrom^2
sigma 3x3 = 26.219 uC/cm^2
cell capacitance C A = 1.2221e-19 F
|dU| 3x3 formula = 1.311 V
|dU| 3x3 formula = 0.048177 hartree/e
|dU| 3x3 with a = 2.75 angstrom = 1.3591 V
|dU| 3x3 with a = 2.85 angstrom = 1.2654 V
Helmholtz d = 3 angstrom
Helmholtz eps_r = 6.7765
d/eps_r = eps0/C = 0.44271 angstrom
|dU| 1x1 lattice sum = 11.799 V
|dU| 2x2 lattice sum = 2.9497 V
|dU| 3x3 lattice sum = 1.311 V
|dU| 4x4 lattice sum = 0.73742 V
|dU| 6x6 lattice sum = 0.32774 V
|dU| 10x10 lattice sum = 0.11799 V
fitted exponent in area = -1
|dU| 3x3, ion at 1 angstrom = 0.43699 V
G_min 3x3 = 0.86371 1/angstrom
ripple decay rate = 0.86392 1/angstrom
ripple top-hollow at z = 11 angstrom = 0.0022607 V
smallest n with |dU| < 0.1 V = 11
|dU| at that n = 0.09751 V
electrons per 3x3 cell for 0.1 V = 0.07628
|dU| 3x3, two equal faces = 0.65548 V
layer inputs: lam_M 0.1 angstrom, eps_H 10.0, eps_w 80.0, T 300.0 K
kT/e = 0.025852 V
1 mol/L one face C, grid = 20.191 uF/cm^2
1 mol/L two faces C, grid = 40.383 uF/cm^2
1 mol/L two faces |dU| 3x3 = 0.64927 V
1 mol/L field energy 3x3, grid = 0.64927 eV
inner-layer drop 3x3 = 1.1845 V
1.0 mol/L lam_D = 3.0805 angstrom
1.0 mol/L C at zero charge = 20.192 uF/cm^2
1.0 mol/L reduced field 3x3 = 4.4107
1.0 mol/L diffuse drop 3x3 = 0.079204 V
1.0 mol/L |dU| 3x3 linear = 1.2985 V
1.0 mol/L |dU| 3x3 nonlinear = 1.2637 V
0.01 mol/L lam_D = 30.805 angstrom
0.01 mol/L C at zero charge = 11.278 uF/cm^2
0.01 mol/L reduced field 3x3 = 44.107
0.01 mol/L diffuse drop 3x3 = 0.19581 V
0.01 mol/L |dU| 3x3 linear = 2.3248 V
0.01 mol/L |dU| 3x3 nonlinear = 1.3803 V
smooth charging energy 3x3 = 0.65548 eV
E_lat 3x3 = 0.2953 eV
smooth charging energy 10x10 = 0.058993 eV
E_lat 10x10 = 0.0094169 eV
S3 = 11.034
E_lat exponent in area, n 40 to 60 = -1.4991
tests ok
```
